# Stark–Garton Electromechanical Collapse of a Soft Dielectric Film: verification in Python

```python
"""
Electromechanical (Stark-Garton) collapse of a soft dielectric.

Result under test: a film thinning uniformly at fixed area, with compressive
true stress Y*ln(d0/d), loses its stable thickness at d/d0 = exp(-1/2) and
nominal field V/d0 = exp(-1/2)*sqrt(Y/eps).

Symbols: d0, d initial and actual thickness; lam = d/d0; V voltage;
E0 = V/d0 nominal field; V/d true field; Y modulus; eps permittivity.
A free incompressible film, other elastic laws and electronic breakdown
are treated as well. All internal quantities are in SI units.
"""
import numpy as np
from scipy.constants import epsilon_0
from scipy.special import lambertw

MV_CM = 1.0e8  # one MV/cm in V/m

# Rough typical inputs: lightly crosslinked polyethylene above melting
d0 = 50e-6
eps_r = 2.2
Y = 0.5e6
temperature = 403.0
strength_hot = 2.0 * MV_CM
# Rough inputs for the same polymer at room temperature
Y_cold = 200e6
strength_cold = 6.0 * MV_CM
# Rough inputs for neglected effects
bulk_modulus = 1.0e9
metal_modulus = 70e9
metal_thickness = 30e-9
conductivity = 1e-11
heat_conductivity = 0.25
eps = eps_r * epsilon_0

lam = np.linspace(0.2, 1.0, 160001)


def elastic_landscape(modulus):
    """Add stress increments from lam = 1 downward, then integrate work."""
    step = np.diff(lam)
    middle = 0.5 * (lam[1:] + lam[:-1])
    increments = modulus * step / middle
    pressure = np.append(np.cumsum(increments[::-1])[::-1], 0.0)
    work = 0.5 * (pressure[1:] + pressure[:-1]) * step
    energy = np.append(np.cumsum(work[::-1])[::-1], 0.0)
    return pressure, energy


def energy_steps(elastic, field):
    """Differences of total energy per initial volume at fixed voltage."""
    return np.diff(elastic - eps * field**2 / (2 * lam))


def stationary_points(elastic, field):
    """Thickness fractions of the stable minimum and of the barrier."""
    falling = np.flatnonzero(energy_steps(elastic, field) < 0)
    return lam[falling[-1] + 1], lam[falling[0]]


pressure, elastic = elastic_landscape(Y)
assert np.allclose(pressure, -Y * np.log(lam), rtol=1e-7, atol=1e-4)
assert np.allclose(elastic, Y * (lam * np.log(lam) - lam + 1),
                   rtol=1e-6, atol=1e-3)

# Electric pressure from energy changes at fixed voltage and fixed charge
V_test, d_test, shift = 3000.0, 40e-6, 1e-9


def fixed_voltage_energy(d):
    capacitance = eps / d
    field_energy = 0.5 * capacitance * V_test**2
    battery_work = capacitance * V_test * V_test
    return field_energy - battery_work


charge = eps * V_test / d_test


def fixed_charge_energy(d):
    return charge**2 / (2 * eps / d)


formula_pressure = eps * V_test**2 / (2 * d_test**2)
for energy_function in (fixed_voltage_energy, fixed_charge_energy):
    slope = (energy_function(d_test + shift)
             - energy_function(d_test - shift)) / (2 * shift)
    assert abs(slope / formula_pressure - 1) < 1e-6

# Bisection for the field at which the energy barrier vanishes
low, high = 0.1 * np.sqrt(Y / eps), 1.5 * np.sqrt(Y / eps)
for _ in range(45):
    trial = 0.5 * (low + high)
    if energy_steps(elastic, trial).min() < 0:
        low = trial
    else:
        high = trial
E_numeric = 0.5 * (low + high)
position = np.argmin(energy_steps(elastic, E_numeric))
lam_numeric = 0.5 * (lam[position] + lam[position + 1])
lam_c = np.exp(-0.5)
E_c = lam_c * np.sqrt(Y / eps)
assert abs(E_numeric / E_c - 1) < 1e-6
assert abs(lam_numeric - lam_c) < 1e-4
assert energy_steps(elastic, 1.01 * E_c).min() > 0

# Stable and barrier branches against the Lambert-function solution
table = []
for ratio in (0.5, 0.8, 0.95, 0.99):
    stable, barrier = stationary_points(elastic, ratio * E_c)
    argument = -eps * (ratio * E_c)**2 / Y
    assert abs(stable - np.exp(lambertw(argument, 0).real / 2)) < 2e-5
    if barrier > lam[0] + 1e-4:
        assert abs(barrier - np.exp(lambertw(argument, -1).real / 2)) < 2e-5
    table.append((ratio, stable, barrier, ratio * E_c / stable))
near, _ = stationary_points(elastic, 0.9999 * E_c)
assert abs((near / lam_c - 1) / np.sqrt(0.0001) - 1) < 0.01


def collapse_from_energy(elastic_energy, capacitance_ratio):
    """Peak equilibrium field from numerical derivatives of two energies."""
    elastic_slope = np.gradient(elastic_energy, lam, edge_order=2)
    capacitance_slope = np.gradient(capacitance_ratio, lam, edge_order=2)
    field_squared = 2 * elastic_slope / (eps * capacitance_slope)
    peak = np.argmax(field_squared)
    return lam[peak], np.sqrt(field_squared[peak])


scale = np.sqrt(Y / eps)
lam_free, E_free = collapse_from_energy(0.5 * Y * np.log(lam)**2, lam**-2)
lam_linear, E_linear = collapse_from_energy(0.5 * Y * (1 - lam)**2, 1 / lam)
lam_neo, E_neo = collapse_from_energy(
    Y / 6 * (lam**2 + 2 / lam - 3), lam**-2)
for found, expected in (
        ((lam_free, E_free), (np.exp(-0.5), np.exp(-0.5) / np.sqrt(2))),
        ((lam_linear, E_linear), (2 / 3, np.sqrt(8 / 27))),
        ((lam_neo, E_neo), (4**(-1 / 3), np.sqrt(4**(-1 / 3) / 4)))):
    assert abs(found[0] - expected[0]) < 2e-4
    assert abs(found[1] / scale - expected[1]) < 1e-6

# Electronic breakdown before collapse in the stiff, cold film
assert strength_cold < np.sqrt(Y_cold / eps)
lam_cold = np.exp(-eps * strength_cold**2 / (2 * Y_cold))
E_cold = strength_cold * lam_cold
_, elastic_cold = elastic_landscape(Y_cold)
stable_cold, _ = stationary_points(elastic_cold, E_cold)
assert abs(stable_cold - lam_cold) < 2e-5
assert strength_hot > np.sqrt(Y / eps)

# Rubber between perfectly rigid electrodes, with constant bulk modulus and
# permittivity: thinning at the hot electronic strength. Real thin metal
# layers stretch and let the film thin more.
clamped_strain = 1 - np.exp(-eps * strength_hot**2 / (2 * bulk_modulus))
E_clamped = lam_c * np.sqrt(bulk_modulus / eps)
stiffness_ratio = 2 * metal_modulus * metal_thickness / (Y * d0)

# Joule heating: steady heat equation with both faces at fixed temperature
d_c = lam_c * d0
true_field = E_c / lam_c
heat = conductivity * true_field**2
nodes = 101
spacing = d_c / (nodes + 1)
matrix = (2 * np.eye(nodes) - np.eye(nodes, k=1) - np.eye(nodes, k=-1))
profile = np.linalg.solve(
    matrix, np.full(nodes, heat * spacing**2 / heat_conductivity))
temperature_rise = profile.max()
assert abs(temperature_rise
           / (heat * d_c**2 / (8 * heat_conductivity)) - 1) < 1e-8

# Rubber modulus proportional to absolute temperature, ten kelvin warmer
warm_change = np.sqrt((temperature + 10) / temperature) - 1

print("INPUTS (rough typical values, hot crosslinked polyethylene)")
print(f"initial thickness: {d0*1e6:.1f} um")
print(f"relative permittivity: {eps_r:.2f}")
print(f"permittivity: {eps:.4e} F/m")
print(f"Young modulus: {Y/1e6:.2f} MPa")
print(f"temperature: {temperature:.0f} K")
print(f"rough hot electronic strength: {strength_hot/MV_CM:.1f} MV/cm")
print("CLASSICAL FIXED-AREA COLLAPSE")
print(f"thickness fraction, landscape: {lam_numeric:.5f}")
print(f"thickness fraction, formula: {lam_c:.5f}")
print(f"field coefficient, landscape: {E_numeric/scale:.6f}")
print(f"field coefficient, formula: {E_c/scale:.6f}")
print(f"nominal field: {E_c/MV_CM:.4f} MV/cm")
print(f"true field: {true_field/MV_CM:.4f} MV/cm")
print(f"voltage: {E_c*d0/1e3:.3f} kV")
print(f"thickness at collapse: {d_c*1e6:.2f} um")
print(f"electric pressure: {eps*true_field**2/2e6:.4f} MPa")
print("V/Vc, stable d/d0, barrier d/d0, true field in MV/cm")
for ratio, stable, barrier, field in table:
    barrier_text = f"{barrier:.4f}" if barrier > lam[0] + 1e-4 else "<0.2"
    print(f"{ratio:.2f}  {stable:.4f}  {barrier_text}  {field/MV_CM:.4f}")
print(f"runaway reaches hot strength at d/d0: {E_c/strength_hot:.4f}")
print("OTHER ELASTIC LAWS: d/d0, coefficient, nominal field in MV/cm")
for name, fraction, field in (
        ("free incompressible, log law", lam_free, E_free),
        ("fixed area, linear law", lam_linear, E_linear),
        ("free neo-Hookean", lam_neo, E_neo)):
    print(f"{name}: {fraction:.4f}  {field/scale:.4f}  {field/MV_CM:.4f}")
print(f"free log-law film, voltage: {E_free*d0/1e3:.3f} kV")
print(f"free log-law film, true field: {E_free/lam_free/MV_CM:.4f} MV/cm")
print("NEGLECTED EFFECTS")
print(f"metal modulus: {metal_modulus/1e9:.0f} GPa")
print(f"metal thickness per electrode: {metal_thickness*1e9:.0f} nm")
print(f"metal/film in-plane stiffness ratio: {stiffness_ratio:.0f}")
print(f"bulk modulus: {bulk_modulus/1e9:.1f} GPa")
print(f"formal collapse field, rigid clamp, constant bulk modulus and eps: {E_clamped/MV_CM:.1f} MV/cm")
print(f"thinning at hot strength, rigid clamp, constant eps: {100*clamped_strain:.4f} %")
print(f"collapse-field change for +10 K: {100*warm_change:.2f} %")
print(f"conductivity: {conductivity:.1e} S/m")
print(f"heat conductivity: {heat_conductivity:.2f} W/(m K)")
print(f"Joule temperature rise above the film faces: {temperature_rise:.2e} K")
print("COLD FILM (rough inputs; fixed area, zero Poisson ratio, constant modulus)")
print(f"cold modulus: {Y_cold/1e6:.0f} MPa")
print(f"cold electronic strength: {strength_cold/MV_CM:.1f} MV/cm")
print(f"cold true collapse field: {np.sqrt(Y_cold/eps)/MV_CM:.1f} MV/cm")
print(f"cold d/d0 at electronic breakdown: {lam_cold:.4f}")
print(f"cold nominal breakdown field: {E_cold/MV_CM:.3f} MV/cm")
print("all assertions hold")
```

Output:

```
INPUTS (rough typical values, hot crosslinked polyethylene)
initial thickness: 50.0 um
relative permittivity: 2.20
permittivity: 1.9479e-11 F/m
Young modulus: 0.50 MPa
temperature: 403 K
rough hot electronic strength: 2.0 MV/cm
CLASSICAL FIXED-AREA COLLAPSE
thickness fraction, landscape: 0.60653
thickness fraction, formula: 0.60653
field coefficient, landscape: 0.606531
field coefficient, formula: 0.606531
nominal field: 0.9717 MV/cm
true field: 1.6021 MV/cm
voltage: 4.859 kV
thickness at collapse: 30.33 um
electric pressure: 0.2500 MPa
V/Vc, stable d/d0, barrier d/d0, true field in MV/cm
0.50  0.9504  <0.2  0.5113
0.80  0.8495  0.3226  0.9151
0.95  0.7361  0.4668  1.2541
0.99  0.6661  0.5450  1.4443
runaway reaches hot strength at d/d0: 0.4859
OTHER ELASTIC LAWS: d/d0, coefficient, nominal field in MV/cm
free incompressible, log law: 0.6065  0.4289  0.6871
fixed area, linear law: 0.6667  0.5443  0.8721
free neo-Hookean: 0.6300  0.3969  0.6358
free log-law film, voltage: 3.436 kV
free log-law film, true field: 1.1329 MV/cm
NEGLECTED EFFECTS
metal modulus: 70 GPa
metal thickness per electrode: 30 nm
metal/film in-plane stiffness ratio: 168
bulk modulus: 1.0 GPa
formal collapse field, rigid clamp, constant bulk modulus and eps: 43.5 MV/cm
thinning at hot strength, rigid clamp, constant eps: 0.0390 %
collapse-field change for +10 K: 1.23 %
conductivity: 1.0e-11 S/m
heat conductivity: 0.25 W/(m K)
Joule temperature rise above the film faces: 1.18e-04 K
COLD FILM (rough inputs; fixed area, zero Poisson ratio, constant modulus)
cold modulus: 200 MPa
cold electronic strength: 6.0 MV/cm
cold true collapse field: 32.0 MV/cm
cold d/d0 at electronic breakdown: 0.9826
cold nominal breakdown field: 5.896 MV/cm
all assertions hold
```
